# Coherent electron transfer between two resonant quantum wells: a program that tests the result

```python
"""
Result under test: an electron localized in one of two resonant quantum wells,
whose lowest eigenstates S and A differ by Delta, is first fully transferred
to the other well at t = h/(2 Delta).
Symbols: z growth axis (nm), E energy (eV), t time (fs), w well width,
b barrier width, V0 barrier height, m_w and m_b masses in well and barrier
(free-electron masses), delta detuning of the wells, T2 coherence time.
Material parameters are rough typical GaAs/AlGaAs values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import eigsh, splu

HBAR = const.hbar / const.e * 1e15                          # eV fs
KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18      # eV nm^2
COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e9        # eV nm
DELTA = 0.005
W, V0, M_W, M_B = 8.0, 0.25, 0.067, 0.09
GAP_W, GAP_B = 1.4, 1.75        # rough band gaps for nonparabolicity, eV
MONOLAYER = 0.28                # rough, nm
EPS_R, PAIR_RADIUS = 13.0, 10.0 # rough permittivity, in-plane radius (nm)


def level(kind, w, b=0.0, nonparabolic=False):
    """Lowest even/odd double-well level, or single-well level, by matching."""
    def mismatch(energy):
        mw, mb = M_W, M_B
        if nonparabolic:
            mw = M_W * (1 + energy / GAP_W)
            mb = M_B * (1 + (energy - V0) / GAP_B)
        k = np.sqrt(mw * energy / KIN)
        kappa = np.sqrt(mb * (V0 - energy) / KIN)
        ratio = kappa * mw / (k * mb)
        factor = 1.0
        if kind == "even":
            factor = np.tanh(kappa * b / 2)
        elif kind == "odd":
            factor = 1 / np.tanh(kappa * b / 2)
        return k * w - np.arctan(ratio) - np.arctan(ratio * factor)
    return brentq(mismatch, 1e-6, V0 - 1e-6, xtol=1e-14)


def splitting(b, nonparabolic=False):
    return (level("odd", W, b, nonparabolic)
            - level("even", W, b, nonparabolic))


def tridiagonal(coef_diag, coef_off):
    """Assemble linear elements; the wave function vanishes at both ends."""
    main = coef_diag[:-1] + coef_diag[1:]
    off = coef_off[1:-1]
    return diags([off, main, off], [-1, 0, 1], format="csc")


def build(b, w_right=W, field=0.0, right_well=True, step=0.05, outer=20.0):
    """Finite-element matrices: H, overlap, right-half overlap, z, nodes."""
    edges = [-b/2 - W - outer, -b/2 - W, -b/2, 0.0, b/2,
             b/2 + w_right, b/2 + w_right + outer]
    nodes = [np.array([edges[0]])]
    for a, c in zip(edges[:-1], edges[1:]):
        nodes.append(np.linspace(a, c, int(np.ceil((c - a) / step)) + 1)[1:])
    x = np.concatenate(nodes)
    h = np.diff(x)
    mid = (x[:-1] + x[1:]) / 2
    in_well = (mid > -b/2 - W) & (mid < -b/2)
    if right_well:
        in_well = in_well | ((mid > b/2) & (mid < b/2 + w_right))
    pot = np.where(in_well, 0.0, V0) + field * mid
    stiff = KIN / np.where(in_well, M_W, M_B) / h
    ham = tridiagonal(stiff + pot * h / 3, -stiff + pot * h / 6)
    overlap = tridiagonal(h / 3, h / 6)
    right = tridiagonal(h * (mid > 0) / 3, h * (mid > 0) / 6)
    position = tridiagonal(h * mid / 3, h * mid / 6)
    return ham, overlap, right, position, x[1:-1]


def lowest(ham, overlap):
    start = np.linspace(1.0, 2.0, ham.shape[0])
    energy, vec = eigsh(ham, k=4, M=overlap, sigma=0.0, v0=start)
    order = np.argsort(energy)
    return energy[order], vec[:, order]


def localized(vec, right):
    """Most left-sided state of the lowest pair, and its right-side tail."""
    pair = vec[:, :2]
    tail, coef = np.linalg.eigh(pair.T @ (right @ pair))
    return coef[:, 0], tail[0]


# Barrier width for the required splitting, checked by finite elements
barrier = brentq(lambda b: splitting(b) - DELTA, 1.0, 8.0, xtol=1e-12)
e_even, e_odd = level("even", W, barrier), level("odd", W, barrier)
e_single = level("single", W)
ham, overlap, right, position, x = build(barrier)
energy, vec = lowest(ham, overlap)
gap_fem = energy[1] - energy[0]
assert abs(energy[0] - e_even) < 5e-5
assert abs(gap_fem / DELTA - 1) < 2e-3      # mesh error of linear elements
coef, tail = localized(vec, right)
assert np.allclose(coef**2, 0.5, atol=1e-4)

# Full time evolution from two different starting states
t_transfer = np.pi * HBAR / DELTA
ham_left = build(barrier, right_well=False)[0]
e_isolated, vec_isolated = lowest(ham_left, overlap)
assert abs(e_isolated[0] - e_single) < 5e-5
psi = np.column_stack([vec[:, :2] @ coef, vec_isolated[:, 0]]).astype(complex)
dt = 0.2
forward = splu((overlap + 0.5j * dt / HBAR * ham).tocsc())
backward = (overlap - 0.5j * dt / HBAR * ham).tocsr()
right_csr = right.tocsr()
times = dt * np.arange(int(2.2 * t_transfer / dt) + 1)
prob = np.empty((len(times), 2))
for n in range(len(times)):
    prob[n] = np.sum(psi.conj() * (right_csr @ psi), axis=0).real
    psi = forward.solve(backward @ psi)
t_peak = times[np.argmax(prob[:, 0])]
law = tail + (1 - 2 * tail) * np.sin(DELTA * times / (2 * HBAR))**2
law_error = np.max(np.abs(prob[:, 0] - law))
i_half, i_full, i_back = [int(round(f * t_transfer / dt)) for f in (0.5, 1, 2)]
assert abs(t_peak / t_transfer - 1) < 5e-3  # time grid plus mesh error
assert law_error < 5e-3
assert prob[i_full, 1] > 0.97 and prob[i_back, 1] < 0.03

# Detuning by a field: gap and greatest transfer from the full model
distance = 2 * abs(vec[:, 0] @ (position @ vec[:, 1]))
field_equal = DELTA / distance
for ratio in (1.0, 2.0):
    h_f, m_f, r_f, _, _ = build(barrier, field=ratio * field_equal)
    e_f, v_f = lowest(h_f, m_f)
    c_f, _ = localized(v_f, r_f)
    max_f = (2 * c_f[0] * c_f[1])**2
    assert abs((e_f[1] - e_f[0]) / (DELTA * np.hypot(1, ratio)) - 1) < 0.02
    assert abs(max_f - 1 / (1 + ratio**2)) < 0.02
    if ratio == 1.0:
        max_equal = max_f

# One well wider by a monolayer (the coupling itself also changes slightly)
delta_ml = e_single - level("single", W + MONOLAYER)
h_m, m_m, r_m, _, _ = build(barrier, w_right=W + MONOLAYER)
e_m, v_m = lowest(h_m, m_m)
c_m, _ = localized(v_m, r_m)
max_ml = (2 * c_m[0] * c_m[1])**2
max_ml_formula = DELTA**2 / (DELTA**2 + delta_ml**2)
assert abs((e_m[1] - e_m[0]) / np.hypot(DELTA, delta_ml) - 1) < 0.06
assert abs(max_ml - max_ml_formula) < 0.03

# Barrier-width error and nonparabolic bands
gap_thin = splitting(barrier - MONOLAYER)
gap_thick = splitting(barrier + MONOLAYER)
gap_np = splitting(barrier, nonparabolic=True)

# Attraction to a hole in the left well; in-plane density ~ exp(-2r/radius).
# The radius is held fixed. In reality the separated pair spreads out in the
# plane, which roughly halves the detuning and the field that cancels it.
def attraction(dz):
    def integrand(r):
        return (4 * r / PAIR_RADIUS**2 * np.exp(-2 * r / PAIR_RADIUS)
                / np.hypot(r, dz))
    return COUL / EPS_R * quad(integrand, 0, 15 * PAIR_RADIUS, limit=200)[0]


dz_table = np.linspace(0, 60, 241)
u_table = np.array([attraction(dz) for dz in dz_table])
assert abs(u_table[0] / (2 * COUL / (EPS_R * PAIR_RADIUS)) - 1) < 1e-5
s = (np.arange(40) + 0.5) / 40 - 0.5
hole_z = -(barrier + W) / 2 + W * s
hole_p = np.cos(np.pi * s)**2
hole_p /= hole_p.sum()
weights = np.asarray(overlap.sum(axis=1)).ravel()
energies_hole = []
for c in (coef, np.array([coef[0], -coef[1]])):
    density = weights * (vec[:, :2] @ c)**2
    density /= density.sum()
    u = np.interp(np.abs(x[:, None] - hole_z[None, :]), dz_table, u_table)
    energies_hole.append(density @ u @ hole_p)
delta_hole = energies_hole[0] - energies_hole[1]
assert delta_hole > 0
max_hole = DELTA**2 / (DELTA**2 + delta_hole**2)

# Dephasing: formula against the master equation
sx, one = np.array([[0, 1], [1, 0]]), np.eye(2)
h2 = -DELTA / 2 * sx
dephased = {}
for t2 in (300.0, 3000.0):
    gen = (-1j / HBAR * (np.kron(h2, one) - np.kron(one, h2.T))
           + (np.kron(sx, sx) - np.eye(4)) / (2 * t2))
    rho = expm(gen * t_transfer) @ np.array([1, 0, 0, 0])
    dephased[t2] = rho[3].real
    assert abs(dephased[t2] - (1 + np.exp(-t_transfer / t2)) / 2) < 1e-10


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Planck constant h", 2 * np.pi * HBAR, "eV fs", 5)
show("Splitting Delta", DELTA * 1e3, "meV", 1)
show("Transfer time h/(2 Delta)", t_transfer / 1e3, "ps", 4)
show("Return time h/Delta", 2 * t_transfer / 1e3, "ps", 4)
show("Well width", W, "nm", 1)
show("Barrier height", V0, "eV", 2)
show("Well mass", M_W, "m0", 3)
show("Barrier mass", M_B, "m0", 3)
show("Barrier width solved for", barrier, "nm", 3)
show("Single-well level", e_single * 1e3, "meV", 3)
show("Even level, matching", e_even * 1e3, "meV", 3)
show("Odd level, matching", e_odd * 1e3, "meV", 3)
show("Splitting, finite elements", gap_fem * 1e3, "meV", 4)
show("Gap from odd level to next pair", (energy[2] - energy[1]) * 1e3, "meV", 1)
show("Peak time, full evolution", t_peak / 1e3, "ps", 4)
show("Right-side tail p0 of start state", tail, "", 5)
show("Right-half probability at peak", prob[:, 0].max(), "", 5)
show("Largest deviation from sin^2 law with tail", law_error, "", 5)
show("Isolated-well start: P_right at half transfer time", prob[i_half, 1])
show("Isolated-well start: P_right at transfer time", prob[i_full, 1], "", 4)
show("Isolated-well start: P_right at return time", prob[i_back, 1], "", 4)
show("Distance d between localized states", distance, "nm", 2)
show("Field for detuning = Delta", field_equal * 1e4, "kV/cm", 2)
show("Greatest transfer in that field, full model", max_equal)
show("Monolayer (rough)", MONOLAYER, "nm", 2)
show("Detuning, one well a monolayer wider", delta_ml * 1e3, "meV", 2)
show("Greatest transfer then, formula", max_ml_formula)
show("Greatest transfer then, full model", max_ml)
for name, gap in (("barrier a monolayer thinner", gap_thin),
                  ("barrier a monolayer thicker", gap_thick),
                  ("nonparabolic bands", gap_np)):
    show("Splitting, " + name, gap * 1e3, "meV", 2)
    show("Transfer time, " + name, np.pi * HBAR / gap / 1e3, "ps", 3)
show("Well gap for nonparabolicity (rough)", GAP_W, "eV", 2)
show("Barrier gap for nonparabolicity (rough)", GAP_B, "eV", 2)
show("Relative permittivity (rough)", EPS_R, "", 0)
show("In-plane pair radius (rough)", PAIR_RADIUS, "nm", 0)
show("Hole attraction, same well", energies_hole[0] * 1e3, "meV", 1)
show("Hole attraction, other well", energies_hole[1] * 1e3, "meV", 1)
show("Detuning by hole, fixed pair radius (overstated about twofold)", delta_hole * 1e3, "meV", 1)
show("Greatest transfer with hole, no bias, fixed pair radius (understated)", max_hole, "", 2)
show("Field that restores resonance, fixed pair radius (overstated about twofold)", delta_hole / distance * 1e4, "kV/cm", 1)
for t2, value in dephased.items():
    show(f"P_right at transfer time for T2 = {t2 / 1e3:.1f} ps (rough)", value)
show("Thermal energy at 300 K", const.k * 300 / const.e * 1e3, "meV", 1)
print("PASS")
```

Output:

```
Planck constant h: 4.13567 eV fs
Splitting Delta: 5.0 meV
Transfer time h/(2 Delta): 0.4136 ps
Return time h/Delta: 0.8271 ps
Well width: 8.0 nm
Barrier height: 0.25 eV
Well mass: 0.067 m0
Barrier mass: 0.090 m0
Barrier width solved for: 3.094 nm
Single-well level: 42.190 meV
Even level, matching: 39.646 meV
Odd level, matching: 44.646 meV
Splitting, finite elements: 4.9996 meV
Gap from odd level to next pair: 108.5 meV
Peak time, full evolution: 0.4136 ps
Right-side tail p0 of start state: 0.00409
Right-half probability at peak: 0.99591
Largest deviation from sin^2 law with tail: 0.00028
Isolated-well start: P_right at half transfer time: 0.501
Isolated-well start: P_right at transfer time: 0.9957
Isolated-well start: P_right at return time: 0.0041
Distance d between localized states: 11.07 nm
Field for detuning = Delta: 4.52 kV/cm
Greatest transfer in that field, full model: 0.501
Monolayer (rough): 0.28 nm
Detuning, one well a monolayer wider: 1.96 meV
Greatest transfer then, formula: 0.867
Greatest transfer then, full model: 0.860
Splitting, barrier a monolayer thinner: 6.08 meV
Transfer time, barrier a monolayer thinner: 0.340 ps
Splitting, barrier a monolayer thicker: 4.11 meV
Transfer time, barrier a monolayer thicker: 0.503 ps
Splitting, nonparabolic bands: 5.47 meV
Transfer time, nonparabolic bands: 0.378 ps
Well gap for nonparabolicity (rough): 1.40 eV
Barrier gap for nonparabolicity (rough): 1.75 eV
Relative permittivity (rough): 13
In-plane pair radius (rough): 10 nm
Hole attraction, same well: 16.8 meV
Hole attraction, other well: 7.8 meV
Detuning by hole, fixed pair radius (overstated about twofold): 9.0 meV
Greatest transfer with hole, no bias, fixed pair radius (understated): 0.24
Field that restores resonance, fixed pair radius (overstated about twofold): 8.1 kV/cm
P_right at transfer time for T2 = 0.3 ps (rough): 0.626
P_right at transfer time for T2 = 3.0 ps (rough): 0.936
Thermal energy at 300 K: 25.9 meV
PASS
```
